**Cell-averaged potential shift for one substituted pseudoatom**

The program tests $\Delta\bar V=(\alpha_B-\alpha_A)/\Omega$, where $\Omega$ is the supercell volume and $\alpha$ is the integral over all space of the local pseudopotential plus $Z/r$ in atomic units, with $Z$ the valence charge. The Coulomb potential of point ions and electrons has zero cell average. The program asserts that the closed form of $\alpha$ agrees with radial quadrature for Si, P and B. It asserts that real-space sums over model neutral atoms reproduce the 64-atom host average and the shifts in 64- and 216-atom cells, and in the 64-atom cell also when the dopant is displaced and its electron cloud broadened. A plane-wave sum at the point farthest from the dopant is asserted to agree with the second-moment formula for the far-region shift. In the 64-atom cell the average rises by 7.7 meV for P and 14.0 meV for B, while the far region of the model falls by about 7 and 89 meV. The output also sizes exchange, nonlocal, pseudopotential, volume and image-charge effects, several of which are as large as the shift or larger.

## Program and output

```python
"""
Result under test: replacing pseudoatom A by B in a supercell of volume Omega
changes the cell average of (ionic local + Hartree) potential energy by
    (alpha_B - alpha_A) / Omega,
    alpha = integral over all space of [V_loc(r) + Z/r]   (atomic units),
when the Coulomb potential of point ions and electrons has zero cell average.
Z: valence charge; rloc, c: Goedecker-Teter-Hutter local parameters;
width: Gaussian width of the model electron cloud; r2: integral of n r^2.
Internal units are hartree and bohr; printed units are eV, meV and nm.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import erf, erfc, gamma
from pyscf import gto, dft

HA = const.physical_constants["Hartree energy in eV"][0]
BOHR = const.physical_constants["Bohr radius"][0] * 1e9
MEV = 1e3 * HA
MEV_NM3 = MEV * BOHR**3
SPINS = {"Si": 2, "P": 3, "B": 1}


def make_atom(symbol, family):
    return gto.M(atom=f"{symbol} 0 0 0", basis="gth-dzvp", pseudo=family,
                 spin=SPINS[symbol], verbose=0)


def read_pseudo(mol):
    raw = list(mol._pseudo.values())[0]
    return {"Z": float(sum(raw[0])), "rloc": raw[1],
            "c": list(raw[3]), "s_channel": raw[5]}


def local_potential(r, p):
    x2 = (r / p["rloc"])**2
    poly = sum(ck * x2**k for k, ck in enumerate(p["c"]))
    return (-p["Z"] * erf(r / (np.sqrt(2) * p["rloc"])) / r
            + np.exp(-x2 / 2) * poly)


def alpha_closed(p):
    moments = [1, 3, 15, 105]
    short = sum(ck * m for ck, m in zip(p["c"], moments))
    return (2 * np.pi * p["Z"] * p["rloc"]**2
            + (2 * np.pi)**1.5 * p["rloc"]**3 * short)


def alpha_quadrature(p):
    def integrand(r):
        return 4 * np.pi * r**2 * (local_potential(r, p) + p["Z"] / r)
    return quad(integrand, 0, 12 * p["rloc"], epsabs=1e-11, limit=200)[0]


def coulomb_integral(p, width):
    """Point ion plus Gaussian cloud, zero at infinity, over all space."""
    def integrand(r):
        return -4 * np.pi * r * p["Z"] * erfc(r / (np.sqrt(2) * width))
    return quad(integrand, 0, 12 * width, epsabs=1e-11, limit=200)[0]


def distances(length, points, position):
    """Nearest-image distances from an atom to all grid points."""
    axis = np.arange(points) * length / points
    d = [(axis - x + length / 2) % length - length / 2 for x in position]
    r = np.sqrt(d[0][:, None, None]**2 + d[1][None, :, None]**2
                + d[2][None, None, :]**2)
    return np.maximum(r, 1e-8)


def neutral_potential(r, p, width):
    return local_potential(r, p) + p["Z"] * erf(r / (np.sqrt(2) * width)) / r


def cloud(r, p, width):
    return (p["Z"] * np.exp(-r**2 / (2 * width**2))
            / (2 * np.pi * width**2)**1.5)


def potential_transform(g2, p, width):
    """Fourier transform of local plus Hartree potential for G not zero."""
    x2 = g2 * p["rloc"]**2
    polys = [1, 3 - x2, 15 - 10 * x2 + x2**2,
             105 - 105 * x2 + 21 * x2**2 - x2**3]
    short = sum(ck * q for ck, q in zip(p["c"], polys))
    return (4 * np.pi * p["Z"] / g2
            * (np.exp(-g2 * width**2 / 2) - np.exp(-x2 / 2))
            + (2 * np.pi)**1.5 * p["rloc"]**3 * np.exp(-x2 / 2) * short)


def nonlocal_at_zero(p):
    """Matrix element of the s projectors at zero wavevector, times Omega."""
    radius, count, h = p["s_channel"]
    if count == 0:
        return 0.0
    h = np.array(h, dtype=float).reshape(count, count)
    h = np.triu(h) + np.triu(h, 1).T
    integrals = []
    for i in range(1, count + 1):
        power = (4 * i - 1) / 2
        norm = np.sqrt(2) / (radius**power * np.sqrt(gamma(power)))

        def projector(r):
            return norm * r**(2 * i - 2) * np.exp(-r**2 / (2 * radius**2))
        unit = quad(lambda r: r**2 * projector(r)**2, 0, 14 * radius)[0]
        assert abs(unit - 1) < 1e-7
        integrals.append(np.sqrt(4 * np.pi) * quad(
            lambda r: r**2 * projector(r), 0, 14 * radius)[0])
    v = np.array(integrals)
    return v @ h @ v


def cubic_image_constant(eta):
    """Minus the potential at a unit charge from images and background."""
    n = np.arange(-5, 6)
    n2 = (n[:, None, None]**2 + n[None, :, None]**2 + n[None, None, :]**2)
    n2 = n2[n2 > 0].astype(float)
    g2 = 4 * np.pi**2 * n2
    direct = np.sum(erfc(eta * np.sqrt(n2)) / np.sqrt(n2))
    recip = np.sum(4 * np.pi / g2 * np.exp(-g2 / (4 * eta**2)))
    return -(direct + recip - np.pi / eta**2 - 2 * eta / np.sqrt(np.pi))


# Pseudopotentials, free-atom second moments and non-Coulomb integrals
pseudo, alpha, r2, width, alpha_pbe = {}, {}, {}, {}, {}
for s in SPINS:
    mol = make_atom(s, "gth-pade")
    pseudo[s] = read_pseudo(mol)
    mf = dft.UKS(mol)
    mf.xc = "lda,vwn"
    mf.max_cycle = 100
    mf.kernel()
    if not mf.converged:
        mf = mf.newton()
        mf.kernel()
    assert mf.converged
    dm = np.asarray(mf.make_rdm1()).sum(axis=0)
    electrons = np.einsum("ij,ji", mol.intor("int1e_ovlp"), dm)
    assert abs(electrons - pseudo[s]["Z"]) < 1e-6
    r2[s] = float(np.einsum("ij,ji", mol.intor("int1e_r2"), dm))
    width[s] = np.sqrt(r2[s] / (3 * pseudo[s]["Z"]))
    alpha[s] = alpha_closed(pseudo[s])
    assert abs(alpha[s] - alpha_quadrature(pseudo[s])) < 1e-7
    alpha_pbe[s] = alpha_closed(read_pseudo(make_atom(s, "gth-pbe")))

# Second-moment formula on an exponential density, exp(-2r)/pi
exp_potential = quad(lambda r: -4 * np.pi * r**2 * np.exp(-2 * r)
                     * (1 / r + 1), 0, 40)[0]
exp_r2 = quad(lambda r: 4 * r**4 * np.exp(-2 * r), 0, 40)[0]
assert abs(exp_potential + 2 * np.pi / 3 * exp_r2) < 1e-7

# Host cell of 64 silicon atoms, summed in real space
a_nm = 0.543
a = a_nm / BOHR
L64 = 2 * a
N64 = 48
omega = {64: L64**3, 216: (3 * a)**3}
fcc = np.array([[0, 0, 0], [0, .5, .5], [.5, 0, .5], [.5, .5, 0]])
basis = np.vstack([fcc, fcc + 0.25])
sites = [a * (b + np.array([i, j, k])) for i in range(2)
         for j in range(2) for k in range(2) for b in basis]
assert len(sites) == 64
host_v = np.zeros((N64,) * 3)
host_n = np.zeros((N64,) * 3)
for site in sites:
    r = distances(L64, N64, site)
    host_v += neutral_potential(r, pseudo["Si"], width["Si"])
    host_n += cloud(r, pseudo["Si"], width["Si"])
coulomb_si = coulomb_integral(pseudo["Si"], width["Si"])
host_grid = host_v.mean() - 64 * coulomb_si / omega[64]
host_formula = 64 * alpha["Si"] / omega[64]
assert abs(host_grid / host_formula - 1) < 1e-5


def grid_shift(dopant, cell, stretch=1.0, move=(0.0, 0.0, 0.0)):
    """Average shift from real-space sums; Coulomb mean removed separately."""
    length = omega[cell]**(1 / 3)
    points = {64: 48, 216: 72}[cell]
    w = stretch * width[dopant]
    new = neutral_potential(distances(length, points, move),
                            pseudo[dopant], w)
    old = neutral_potential(distances(length, points, (0, 0, 0)),
                            pseudo["Si"], width["Si"])
    d_coulomb = coulomb_integral(pseudo[dopant], w) - coulomb_si
    return (new - old).mean() - d_coulomb / omega[cell]


shift, grid, relaxed, far, far_formula, exchange = {}, {}, {}, {}, {}, {}
n = np.arange(-48, 49)
n2 = n[:, None, None]**2 + n[None, :, None]**2 + n[None, None, :]**2
parity = (n[:, None, None] + n[None, :, None] + n[None, None, :]) % 2
nonzero = n2 > 0
g2 = (2 * np.pi / L64)**2 * n2[nonzero]
phase = 1 - 2 * parity[nonzero]
r0 = distances(L64, N64, (0, 0, 0))
for d in ("P", "B"):
    for cell in (64, 216):
        shift[d, cell] = (alpha[d] - alpha["Si"]) / omega[cell]
        grid[d, cell] = grid_shift(d, cell)
        # tolerance: images beyond the nearest one are left out of the sum
        assert abs(grid[d, cell] - shift[d, cell]) * omega[cell] < 5e-4
    relaxed[d] = grid_shift(d, 64, 1.15, (0.21, 0.13, -0.17))
    assert abs(relaxed[d] - shift[d, 64]) * omega[64] < 5e-4
    # Plane-wave potential at the cell corner, farthest from the dopant
    dv = (potential_transform(g2, pseudo[d], width[d])
          - potential_transform(g2, pseudo["Si"], width["Si"]))
    far[d] = (alpha[d] - alpha["Si"] + np.sum(phase * dv)) / omega[64]
    far_formula[d] = 2 * np.pi / 3 * (r2[d] - r2["Si"]) / omega[64]
    assert abs(far[d] - far_formula[d]) * omega[64] < 5e-4
    doped_n = (host_n + cloud(r0, pseudo[d], width[d])
               - cloud(r0, pseudo["Si"], width["Si"]))
    doped_n = np.maximum(doped_n, 0)
    exchange[d] = -(np.cbrt(3 * doped_n / np.pi)
                    - np.cbrt(3 * host_n / np.pi)).mean()

image_constant = cubic_image_constant(2.0)
assert abs(image_constant - cubic_image_constant(2.5)) < 1e-9
permittivity = 11.7

print(f"lattice constant (rough input): {a_nm:.3f} nm")
for cell in (64, 216):
    print(f"volume, {cell} atoms: {omega[cell] * BOHR**3:.4f} nm^3")
for s in SPINS:
    p = pseudo[s]
    coeffs = ", ".join(f"{ck * HA:.3f}" for ck in p["c"])
    print(f"{s}: valence charge {p['Z']:.0f} e")
    print(f"{s}: r_loc {p['rloc'] * BOHR:.6f} nm; C_k {coeffs} eV")
    print(f"{s}: alpha {alpha[s] * MEV_NM3:.3f} meV nm^3")
    print(f"{s}: free-atom integral n r^2 {r2[s] * BOHR**2:.4f} nm^2")
print(f"host average, formula: {host_formula * MEV:.3f} meV")
print(f"host average, real-space grid: {host_grid * MEV:.3f} meV")
for d in ("P", "B"):
    da = alpha[d] - alpha["Si"]
    da_pbe = alpha_pbe[d] - alpha_pbe["Si"]
    dnl = nonlocal_at_zero(pseudo[d]) - nonlocal_at_zero(pseudo["Si"])
    print(f"{d} for Si: alpha difference {da * MEV_NM3:.3f} meV nm^3")
    for cell in (64, 216):
        print(f"{d}, {cell} atoms: shift, formula "
              f"{shift[d, cell] * MEV:.3f} meV")
        print(f"{d}, {cell} atoms: shift, grid "
              f"{grid[d, cell] * MEV:.3f} meV")
    print(f"{d}, 64: grid, moved and broadened {relaxed[d] * MEV:.3f} meV")
    print(f"{d}, 64: far shift, plane waves {far[d] * MEV:.3f} meV")
    print(f"{d}, 64: far shift, n r^2 formula {far_formula[d] * MEV:.3f} meV")
    print(f"{d}, 64: far shift if total mean is zero "
          f"{(far[d] - shift[d, 64]) * MEV:.3f} meV")
    print(f"{d}, 64: mean exchange change, model "
          f"{exchange[d] * MEV:.2f} meV")
    print(f"{d}, 64: nonlocal change at k=0 {dnl / omega[64] * MEV:.2f} meV")
    print(f"{d}, 64: shift with PBE pseudopotentials "
          f"{da_pbe / omega[64] * MEV:.3f} meV")
    print(f"{d}, 64: change for 1% larger lattice constant "
          f"{shift[d, 64] * (1.01**-3 - 1) * MEV:.3f} meV")
print(f"cubic image constant: {image_constant:.6f}")
print(f"relative permittivity (rough input): {permittivity:.1f}")
for cell in (64, 216):
    length = omega[cell]**(1 / 3)
    energy = image_constant / (2 * permittivity * length)
    print(f"image energy, charge 1 e, {cell} atoms: {energy * MEV:.1f} meV")
print(f"thermal energy at 300 K: {const.k * 300 / const.e * 1e3:.2f} meV")
print("success")
```

Printed output:

```
lattice constant (rough input): 0.543 nm
volume, 64 atoms: 1.2808 nm^3
volume, 216 atoms: 4.3228 nm^3
Si: valence charge 4 e
Si: r_loc 0.023284 nm; C_k -199.626 eV
Si: alpha -20.067 meV nm^3
Si: free-atom integral n r^2 0.0814 nm^2
P: valence charge 5 e
P: r_loc 0.022755 nm; C_k -181.071 eV
P: alpha -10.176 meV nm^3
P: free-atom integral n r^2 0.0782 nm^2
B: valence charge 3 e
B: r_loc 0.022963 nm; C_k -151.803, 21.885 eV
B: alpha -2.116 meV nm^3
B: free-atom integral n r^2 0.0437 nm^2
host average, formula: -1002.699 meV
host average, real-space grid: -1002.699 meV
P for Si: alpha difference 9.891 meV nm^3
P, 64 atoms: shift, formula 7.722 meV
P, 64 atoms: shift, grid 7.722 meV
P, 216 atoms: shift, formula 2.288 meV
P, 216 atoms: shift, grid 2.288 meV
P, 64: grid, moved and broadened 7.722 meV
P, 64: far shift, plane waves -7.375 meV
P, 64: far shift, n r^2 formula -7.375 meV
P, 64: far shift if total mean is zero -15.098 meV
P, 64: mean exchange change, model -5.29 meV
P, 64: nonlocal change at k=0 -8.73 meV
P, 64: shift with PBE pseudopotentials 6.284 meV
P, 64: change for 1% larger lattice constant -0.227 meV
B for Si: alpha difference 17.951 meV nm^3
B, 64 atoms: shift, formula 14.015 meV
B, 64 atoms: shift, grid 14.015 meV
B, 216 atoms: shift, formula 4.153 meV
B, 216 atoms: shift, grid 4.153 meV
B, 64: grid, moved and broadened 14.015 meV
B, 64: far shift, plane waves -88.761 meV
B, 64: far shift, n r^2 formula -88.761 meV
B, 64: far shift if total mean is zero -102.777 meV
B, 64: mean exchange change, model 14.21 meV
B, 64: nonlocal change at k=0 -58.33 meV
B, 64: shift with PBE pseudopotentials 10.097 meV
B, 64: change for 1% larger lattice constant -0.412 meV
cubic image constant: 2.837297
relative permittivity (rough input): 11.7
image energy, charge 1 e, 64 atoms: 160.8 meV
image energy, charge 1 e, 216 atoms: 107.2 meV
thermal energy at 300 K: 25.85 meV
success
```
